# Nucleation and growth pulses in both orders on a one-dimensional ferroelectric line: a program that tests the result

```python
"""
Result under test: on a one-dimensional ferroelectric line, a nucleation-only
pulse N and a growth-only pulse G give different switched fractions F in the
two orders, although the total pulse durations are the same:
    N then G: F = 1 - exp(-n (a + 2 v t_G))
    G then N: F = 1 - exp(-n a)
n = J t_N : nuclei per length, J : nucleation rate per length and time,
a : initial nucleus length, v : speed of each wall, t_N, t_G : durations.
v is assumed not to depend on domain size. In a real film, wall energy slows
small domains: with the rough value used below, a round 5 nm domain would
hardly grow during G.
Units: nm, ns, MV/cm (1 nm/ns = 1 m/s). Material values are rough typical
values for a thin film of lead zirconate titanate.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

rng = np.random.default_rng(12345)


def merge(left, right):
    """Union of intervals, returned as sorted disjoint intervals."""
    if left.size == 0:
        return left, right
    order = np.argsort(left, kind="stable")
    left = left[order]
    reach = np.maximum.accumulate(right[order])
    gap = left[1:] > reach[:-1]
    return left[np.r_[True, gap]], reach[np.r_[gap, True]]


def simulate(steps, length, width, refuse=False):
    """Follow domains in time order; return the switched fraction.
    refuse=True rejects attempts centred in switched material."""
    left, right = np.empty(0), np.empty(0)
    for kind, amount in steps:
        if kind == "grow":
            left, right = left - amount, right + amount
        else:
            centres = rng.uniform(0, length, rng.poisson(amount * length))
            if refuse and left.size:
                k = np.searchsorted(left, centres, side="right") - 1
                inside = (k >= 0) & (centres < right[k])
                centres = centres[~inside]
            left = np.r_[left, centres - width / 2]
            right = np.r_[right, centres + width / 2]
        left, right = merge(left, right)
    covered = np.clip(right, 0, length) - np.clip(left, 0, length)
    return covered.sum() / length


def fraction(exponent):
    return -np.expm1(-exponent)


def impure_exponent(pulses, width):
    """Exponent for consecutive pulses (rate, speed, duration)."""
    total, later_growth = 0.0, 0.0
    for rate, speed, time in reversed(pulses):
        total += rate * time * (width + speed * time + 2 * later_growth)
        later_growth += speed * time
    return total


def sliced(pulses, slices=10):
    """Cut impure pulses into alternating growth and nucleation steps."""
    steps = []
    for rate, speed, time in pulses:
        dt = time / slices
        for _ in range(slices):
            steps += [("grow", speed * dt / 2), ("nucleate", rate * dt),
                      ("grow", speed * dt / 2)]
    return steps


# Rough model parameters
speed_limit, wall_field = 10.0, 4.0       # nm/ns, MV/cm
rate_limit, nucleation_field = 3.0, 15.0  # 1/(nm ns), MV/cm
field_N, field_G = 1.5, 0.5               # MV/cm
t_N, t_G = 20.0, 5.0e4                    # ns
a = 5.0                                   # nm
strip_length, strip_width, thickness = 1.0e4, 20.0, 50.0  # nm


def wall_speed(field):
    return speed_limit * np.exp(-wall_field / field)


def nucleation_rate(field):
    return rate_limit * np.exp(-nucleation_field / field)


v_N, v_G = wall_speed(field_N), wall_speed(field_G)
J_N, J_G = nucleation_rate(field_N), nucleation_rate(field_G)
n = J_N * t_N
R = v_G * t_G
final_length = a + 2 * R

# Ideal pulses in both orders
F_NG, F_GN = fraction(n * final_length), fraction(n * a)
N, G = ("nucleate", n), ("grow", R)
long_line = 2.0e8
sim_NG = simulate([N, G], long_line, a)
sim_GN = simulate([G, N], long_line, a)
# Tolerances are about five standard deviations of the sampled fraction
assert abs(sim_NG - F_NG) < 0.003
assert abs(sim_GN - F_GN) < 1.0e-4

# A share of the growth pulse placed after nucleation
shares = [0.25, 0.5, 0.75]
F_split = [fraction(n * (a + 2 * s * R)) for s in shares]
for s, expected in zip(shares, F_split):
    history = [("grow", (1 - s) * R), N, ("grow", s * R)]
    assert abs(simulate(history, long_line, a) - expected) < 0.003

# Interleaved halves; point nuclei also with refused attempts
half_steps = [("nucleate", n / 2), ("grow", R / 2)] * 2
F_inter = fraction(n * (a + 1.5 * R))
F_inter_point = fraction(n * 1.5 * R)
sim_inter = simulate(half_steps, long_line, a)
sim_refused = simulate(half_steps, long_line, 0.0, refuse=True)
assert abs(sim_inter - F_inter) < 0.003
assert abs(sim_refused - F_inter_point) < 0.003

# Impure pulses: both processes act in both pulses
pulse_N, pulse_G = (J_N, v_N, t_N), (J_G, v_G, t_G)
F_NG_impure = fraction(impure_exponent([pulse_N, pulse_G], a))
F_GN_impure = fraction(impure_exponent([pulse_G, pulse_N], a))
sim_NG_impure = simulate(sliced([pulse_N, pulse_G]), 1.0e8, a)
sim_GN_impure = simulate(sliced([pulse_G, pulse_N]), 1.0e8, a)
assert abs(sim_NG_impure - F_NG_impure) < 0.004
assert abs(sim_GN_impure - F_GN_impure) < 5.0e-4
assert F_NG_impure > 5 * F_GN_impure

# Finite strip: mean and spread from one- and two-point void probabilities
points = (np.arange(800) + 0.5) * strip_length / 800
low = np.clip(points - final_length / 2, 0, strip_length)
high = np.clip(points + final_length / 2, 0, strip_length)
window = high - low
overlap = np.maximum(0, np.minimum.outer(high, high)
                     - np.maximum.outer(low, low))
union = np.add.outer(window, window) - overlap
unswitched = np.exp(-n * window).mean()
strip_mean = 1 - unswitched
strip_spread = np.sqrt(np.exp(-n * union).mean() - unswitched**2)
shots = np.array([simulate([N, G], strip_length, a) for _ in range(4000)])
assert abs(shots.mean() - strip_mean) < 0.006
assert abs(shots.std() / strip_spread - 1) < 0.06

# Finite strip width: isotropic growth of point nuclei at random heights
heights = (np.arange(200) + 0.5) * strip_width / 200
chord = 2 * np.sqrt(R**2 - np.subtract.outer(heights, heights)**2)
F_width = fraction(n * chord.mean(axis=1)).mean()
F_point = fraction(2 * n * R)
F_width_bound = fraction(2 * n * np.sqrt(R**2 - strip_width**2))
assert F_width_bound <= F_width <= F_point

# Critical diameter of a cylindrical domain at the growth field.
# Above it growth lowers the energy, but it can still be very slow.
polarization = 70.0                 # uC/cm2, rough
wall_energy = 0.1                   # J/m2, rough
P_si, E_si = polarization * 1e-2, field_G * 1e8
critical = wall_energy / (P_si * E_si) * 1e9


def minus_domain_energy(diameter_nm):
    d = diameter_nm * 1e-9
    energy = np.pi * d * wall_energy - np.pi * d**2 / 4 * 2 * P_si * E_si
    return -energy * 1e10


top = minimize_scalar(minus_domain_energy, bounds=(0.01, 50),
                      method="bounded", options={"xatol": 1e-8})
assert abs(top.x - critical) < 1e-4
assert critical < a

# Heating in G only: adiabatic limit, then constant heat flow into a half-space
heat_capacity = 3.0e6               # J/(m3 K), rough
diffusivity = 1.0e-6                # m2/s, rough
temperature = 300.0                 # K
adiabatic_rise = 2 * P_si * E_si * F_NG / heat_capacity
duration = t_G * 1e-9
flux_term = adiabatic_rise * thickness * 1e-9 / duration
kernel = quad(lambda root: 2 / np.sqrt(np.pi * diffusivity),
              0, np.sqrt(duration))[0]
actual_rise = flux_term * kernel
speed_change = wall_field / field_G * actual_rise / temperature

# Field error and breakdown margin
n_low = nucleation_rate(0.99 * field_N) * t_N
F_low_field = fraction(n_low * final_length)
breakdown = 3.0                     # MV/cm, rough short-pulse value

print(f"Wall speed limit: {speed_limit:.1f} nm/ns")
print(f"Wall activation field: {wall_field:.1f} MV/cm")
print(f"Nucleation rate limit: {rate_limit:.1f} 1/(nm ns)")
print(f"Nucleation activation field: {nucleation_field:.1f} MV/cm")
print(f"Field N, G: {field_N:.2f}, {field_G:.2f} MV/cm")
print(f"Duration N, G: {t_N:.0f}, {t_G:.0f} ns")
print(f"Total duration, either order: {t_N + t_G:.0f} ns")
print(f"Initial nucleus length a: {a:.1f} nm")
print(f"Strip length, width: {strip_length:.0f}, {strip_width:.0f} nm")
print(f"Film thickness: {thickness:.0f} nm")
print(f"Voltage N, G: {field_N*thickness/10:.2f}, "
      f"{field_G*thickness/10:.2f} V")
print(f"Nucleation rate in N: {J_N:.4e} 1/(nm ns)")
print(f"Nucleation rate in G: {J_G:.3e} 1/(nm ns)")
print(f"Wall speed in N: {v_N:.4f} nm/ns")
print(f"Wall speed in G: {v_G:.4e} nm/ns")
print(f"Nuclei per length n: {n:.4e} 1/nm = {n*1e3:.3f} 1/um")
print(f"Wall travel in G: {R:.2f} nm")
print(f"Final free domain length: {final_length:.2f} nm")
print(f"Exponent N then G: {n*final_length:.4f} (no unit)")
print(f"Exponent G then N: {n*a:.5f} (no unit)")
print(f"F, N then G: {F_NG:.4f}; simulated {sim_NG:.4f}")
print(f"F, G then N: {F_GN:.5f}; simulated {sim_GN:.5f}")
print(f"Ratio of the two fractions: {F_NG/F_GN:.1f}")
for s, value in zip(shares, F_split):
    print(f"F, share {s:.2f} of G after N: {value:.4f}")
print(f"F, interleaved halves: {F_inter:.4f}; simulated {sim_inter:.4f}")
print(f"F, interleaved, point nuclei: {F_inter_point:.4f}")
print(f"  simulated, attempts refused: {sim_refused:.4f}")
print(f"Wall travel during N: {v_N*t_N:.2f} nm")
print(f"Nuclei per length born in G: {J_G*t_G:.2e} 1/nm")
print(f"F impure, N then G: {F_NG_impure:.4f}; "
      f"simulated {sim_NG_impure:.4f}")
print(f"F impure, G then N: {F_GN_impure:.4f}; "
      f"simulated {sim_GN_impure:.4f}")
print(f"Mean nuclei in strip: {n*strip_length:.1f}")
print(f"Finite strip mean F, N then G: {strip_mean:.4f}")
print(f"  simulated strips: {shots.mean():.4f}")
print(f"Finite strip spread of F: {strip_spread:.4f}")
print(f"  simulated strips: {shots.std():.4f}")
print(f"Point nuclei F, line: {F_point:.5f}")
print(f"Point nuclei F, strip of finite width: {F_width:.5f}")
print(f"Polarization (rough): {polarization:.0f} uC/cm2")
print(f"Wall energy (rough): {wall_energy:.2f} J/m2")
print(f"Critical diameter in G: {critical:.2f} nm")
print(f"Heat capacity (rough): {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"Heat diffusivity (rough): {diffusivity*1e4:.3f} cm2/s")
print(f"Adiabatic heating limit in G: {adiabatic_rise:.1f} K")
print(f"Heating in G with substrate: {actual_rise:.3f} K")
print(f"Wall speed change in G at {temperature:.0f} K: "
      f"{100*speed_change:.2f} %")
print(f"F, N then G, field N 1% low: {F_low_field:.4f}")
print(f"Breakdown field (rough): {breakdown:.1f} MV/cm")
print(f"Breakdown field / field N: {breakdown/field_N:.1f}")
print("finished without a failed check")
```

Running it gives:

```
Wall speed limit: 10.0 nm/ns
Wall activation field: 4.0 MV/cm
Nucleation rate limit: 3.0 1/(nm ns)
Nucleation activation field: 15.0 MV/cm
Field N, G: 1.50, 0.50 MV/cm
Duration N, G: 20, 50000 ns
Total duration, either order: 50020 ns
Initial nucleus length a: 5.0 nm
Strip length, width: 10000, 20 nm
Film thickness: 50 nm
Voltage N, G: 7.50, 2.50 V
Nucleation rate in N: 1.3620e-04 1/(nm ns)
Nucleation rate in G: 2.807e-13 1/(nm ns)
Wall speed in N: 0.6948 nm/ns
Wall speed in G: 3.3546e-03 nm/ns
Nuclei per length n: 2.7240e-03 1/nm = 2.724 1/um
Wall travel in G: 167.73 nm
Final free domain length: 340.46 nm
Exponent N then G: 0.9274 (no unit)
Exponent G then N: 0.01362 (no unit)
F, N then G: 0.6044; simulated 0.6045
F, G then N: 0.01353; simulated 0.01352
Ratio of the two fractions: 44.7
F, share 0.25 of G after N: 0.2150
F, share 0.50 of G after N: 0.3753
F, share 0.75 of G after N: 0.5029
F, interleaved halves: 0.5029; simulated 0.5029
F, interleaved, point nuclei: 0.4961
  simulated, attempts refused: 0.4963
Wall travel during N: 13.90 nm
Nuclei per length born in G: 1.40e-08 1/nm
F impure, N then G: 0.6191; simulated 0.6198
F impure, G then N: 0.0502; simulated 0.0503
Mean nuclei in strip: 27.2
Finite strip mean F, N then G: 0.6008
  simulated strips: 0.6016
Finite strip spread of F: 0.0829
  simulated strips: 0.0821
Point nuclei F, line: 0.59900
Point nuclei F, strip of finite width: 0.59857
Polarization (rough): 70 uC/cm2
Wall energy (rough): 0.10 J/m2
Critical diameter in G: 2.86 nm
Heat capacity (rough): 3.0 J/(cm3 K)
Heat diffusivity (rough): 0.010 cm2/s
Adiabatic heating limit in G: 14.1 K
Heating in G with substrate: 0.113 K
Wall speed change in G at 300 K: 0.30 %
F, N then G, field N 1% low: 0.5676
Breakdown field (rough): 3.0 MV/cm
Breakdown field / field N: 2.0
finished without a failed check
```
